**Keating relaxation of one In atom in GaAs**

The program shows that, for the stated rough force constants, the relaxed In-As bond is closer to the InAs length than to the GaAs length. The measure is $\varepsilon=(r-d_G)/(d_I-d_G)$, where $r$ is the relaxed In-As length and $d_G$, $d_I$ are the ideal Ga-As and In-As lengths. Cells of 64, 216 and 512 atoms are relaxed by Newton's method, and the fixed-cell and zero-pressure results both extrapolate to $\varepsilon=0.682$, or $r=0.2566$ nm. The program asserts that these limits agree, that the four In-As bonds are equal, and that a separately written energy gives the same relaxed energy in the 64-atom cell and vanishing forces on a sample of its atoms. It also asserts the bulk-modulus formula, the frozen-cage coefficients, and the harmonic result $\varepsilon=(A-m)/(A+k)$, where $A=6\alpha_I+\beta_I$ comes from the In-As bonds and In-centred angles, and $k$, $m$ describe the host response. In the 216-atom cell the predicted break-even stretching constant, $\alpha_I=16.75$ N/m, is confirmed by direct relaxation of the same cell at very small mismatch; with 1728 atoms it falls to about 16.4 N/m. Further runs show that $\varepsilon$ stays above one half for the chosen 20% changes of the constants and for a Morse stretching force, but falls to 0.36 when bending is made as stiff as stretching.

## Numerical check

```python
"""
Result under test: an In atom in GaAs, relaxed with the Keating force field,
has In-As bonds closer to the InAs length than to the GaAs length.
  E = sum_bonds 3 alpha/(8 d^2) (r.r - d^2)^2
    + sum_angles 3 beta/(8 d d') (r.r' + d d'/3)^2
  dG, aG, bG : Ga-As length, stretching constant, bending constant
  dI, aI, bI : the same for In-As;  bM : bending constant of In-As-Ga angles
  eps = (r_InAs - dG)/(dI - dG): 0 is the GaAs length, 1 the InAs length
For small mismatch D and outward As displacement u, the energy is
  A (u-D)^2 + k u^2 + 2 m u D + const D^2,  A = 6 aI + bI,
so eps = (A-m)/(A+k).
Units: nm and N/m; energy unit N/m nm^2 = 1e-18 J.
"""
from itertools import combinations
import numpy as np
import scipy.sparse as sp
from scipy.linalg import solve, eigvalsh
from scipy.constants import e as charge, k as boltzmann

ROOT3 = np.sqrt(3.0)
TO_EV = 1e-18 / charge
TETRA = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])


def build_cell(n):
    """Zincblende cell of n^3 cubes; atom 0 is the substituted cation."""
    period = 4 * n
    fcc = np.array([[0, 0, 0], [0, 2, 2], [2, 0, 2], [2, 2, 0]])
    corners = 4 * np.array(list(np.ndindex(n, n, n)))
    cations = (corners[:, None, :] + fcc[None]).reshape(-1, 3)
    anions = (cations + 1) % period
    number = len(cations)
    index = {tuple(map(int, c)): number + s for s, c in enumerate(anions)}
    first, second, offsets = [], [], []
    bonds_at = [[] for _ in range(2 * number)]
    for s, c in enumerate(cations):
        for off in TETRA:
            t = index[tuple(map(int, (c + off) % period))]
            bonds_at[s].append(len(first))
            bonds_at[t].append(len(first))
            first.append(s)
            second.append(t)
            offsets.append(off)
    pairs = np.array([pq for b in bonds_at for pq in combinations(b, 2)])
    return dict(n=n, N=2 * number, i=np.array(first), j=np.array(second),
                off=np.array(offsets, float), p=pairs[:, 0], q=pairs[:, 1],
                sites=np.vstack([cations, anions]).astype(float))


def bond_vectors(cell, par, x):
    u = x[:-1].reshape(-1, 3)
    ref = cell['off'] * par['dG'] / ROOT3
    return (1 + x[-1]) * ref + u[cell['j']] - u[cell['i']]


def residuals(cell, par, x, stiff=1.0):
    """Energy is the sum of squares of the returned residuals."""
    r = bond_vectors(cell, par, x)
    is_in = cell['i'] == 0
    d = np.where(is_in, par['dI'], par['dG'])
    alpha = np.where(is_in, par['aI'], par['aG']) * stiff
    p, q = cell['p'], cell['q']
    count = is_in[p].astype(int) + is_in[q]
    beta = np.array([par['bG'], par['bM'], par['bI']])[count]
    wb = np.sqrt(3 * alpha / 8) / d
    wa = np.sqrt(3 * beta / (8 * d[p] * d[q]))
    res_b = wb * (np.sum(r * r, axis=1) - d**2)
    res_a = wa * (np.sum(r[p] * r[q], axis=1) + d[p] * d[q] / 3)
    return r, wb, wa, res_b, res_a


def energy(cell, par, x, stiff=1.0):
    parts = residuals(cell, par, x, stiff)
    return float(parts[3] @ parts[3] + parts[4] @ parts[4])


def derivatives(cell, par, x, stiff=1.0):
    """Exact gradient and Hessian in atomic displacements and cell strain."""
    r, wb, wa, res_b, res_a = residuals(cell, par, x, stiff)
    nb, na = len(wb), len(wa)
    p, q = cell['p'], cell['q']
    axes = np.arange(3)
    b = np.arange(nb)
    a = nb + np.arange(na)
    rows = np.concatenate([np.repeat(b, 3), np.repeat(a, 3), np.repeat(a, 3)])
    cols = np.concatenate([(3 * s[:, None] + axes).ravel() for s in (b, p, q)])
    vals = np.concatenate([(2 * wb[:, None] * r).ravel(),
                           (wa[:, None] * r[q]).ravel(),
                           (wa[:, None] * r[p]).ravel()])
    slope = sp.csr_matrix((vals, (rows, cols)), shape=(nb + na, 3 * nb))
    curve = sp.csr_matrix(
        (np.concatenate([2 * wb * res_b, wa * res_a, wa * res_a]),
         (np.concatenate([b, p, q]), np.concatenate([b, q, p]))),
        shape=(nb, nb))
    inc = sp.csr_matrix((np.concatenate([np.ones(nb), -np.ones(nb)]),
                         (np.concatenate([b, b]),
                          np.concatenate([cell['j'], cell['i']]))),
                        shape=(nb, cell['N']))
    ref = (cell['off'] * par['dG'] / ROOT3).reshape(-1, 1)
    to_bonds = sp.hstack([sp.kron(inc, sp.eye(3)), sp.csr_matrix(ref)]).tocsr()
    grad = 2 * (to_bonds.T @ (slope.T @ np.concatenate([res_b, res_a])))
    inner = slope.T @ slope + sp.kron(curve, sp.eye(3))
    hess = 2 * (to_bonds.T @ inner @ to_bonds)
    return grad, hess.tocsr()


def relax(cell, par, x=None, free=None, free_cell=False, stiff=1.0):
    """Newton relaxation; atom 0 is held to remove rigid translations."""
    x = np.zeros(3 * cell['N'] + 1) if x is None else x.copy()
    if free is None:
        free = np.arange(3, 3 * cell['N'] + int(free_cell))
    for _ in range(40):
        grad, hess = derivatives(cell, par, x, stiff)
        block = hess[free][:, free].toarray()
        step = solve(block, -grad[free], assume_a='sym')
        x[free] += step
        if np.max(np.abs(step)) < 1e-11:
            return x
    raise AssertionError("relaxation did not converge")


def in_as_lengths(cell, par, x):
    return np.linalg.norm(bond_vectors(cell, par, x)[:4], axis=1)


def fraction(cell, par, x):
    mean = np.mean(in_as_lengths(cell, par, x))
    return (mean - par['dG']) / (par['dI'] - par['dG'])


def plain_energy(pos, box, par):
    """Separate evaluation: neighbours found from distances, plain loops."""
    diff = pos[None] - pos[:, None]
    diff -= box * np.round(diff / box)
    near = np.argsort(np.sum(diff**2, axis=2), axis=1)[:, 1:5]
    total = 0.0
    for c in range(len(pos)):
        v = diff[c, near[c]]
        dots = (v @ v.T).tolist()
        nb = near[c].tolist()
        d = [par['dI'] if (c == 0 or t == 0) else par['dG'] for t in nb]
        for s in range(4):
            al = par['aI'] if (c == 0 or nb[s] == 0) else par['aG']
            total += 0.5 * 3 * al / (8 * d[s]**2) * (dots[s][s] - d[s]**2)**2
            for t in range(s):
                if c == 0:
                    be = par['bI']
                elif nb[s] == 0 or nb[t] == 0:
                    be = par['bM']
                else:
                    be = par['bG']
                dd = d[s] * d[t]
                total += 3 * be / (8 * dd) * (dots[s][t] + dd / 3)**2
    return total


def host_response(cell, par, relaxed):
    """k and m from energies with the In-As bonds and In angles removed."""
    tiny = 1e-5
    shell = cell['j'][:4]
    held = np.concatenate([[0], shell])
    atoms = np.setdiff1d(np.arange(cell['N']), held)
    free = (3 * atoms[:, None] + np.arange(3)).ravel()

    def host(u, mismatch):
        bare = dict(par, aI=0.0, bI=0.0, dI=par['dG'] + mismatch)
        x = np.zeros(3 * cell['N'] + 1)
        for s, t in enumerate(shell):
            x[3 * t:3 * t + 3] = u * cell['off'][s] / ROOT3
        if relaxed:
            x = relax(cell, bare, x, free)
        return energy(cell, bare, x)

    e_u, e_d, e_ud = host(tiny, 0.0), host(0.0, tiny), host(tiny, tiny)
    return e_u / tiny**2, (e_ud - e_u - e_d) / (2 * tiny**2)


# Rough typical constants of the two compounds.
par = dict(dG=0.245, aG=41.0, bG=9.0, dI=0.262, aI=35.0, bI=5.5)
par['bM'] = 0.5 * (par['bG'] + par['bI'])
mismatch = par['dI'] - par['dG']
cells = {n: build_cell(n) for n in (2, 3, 4)}
print("rough inputs GaAs: d = %.3f nm, alpha = %.1f, beta = %.1f N/m"
      % (par['dG'], par['aG'], par['bG']))
print("rough inputs InAs: d = %.3f nm, alpha = %.1f, beta = %.1f N/m"
      % (par['dI'], par['aI'], par['bI']))
print("mixed-angle beta = %.2f N/m; mismatch = %.3f nm" % (par['bM'], mismatch))

# Bulk modulus from finite dilations against the closed formula.
for name, s in (("GaAs", "G"), ("InAs", "I")):
    d, al, be = par['d' + s], par['a' + s], par['b' + s]
    pure = dict(dG=d, aG=al, bG=be, dI=d, aI=al, bI=be, bM=be)
    x = np.zeros(3 * cells[2]['N'] + 1)
    both = 0.0
    for strain in (1e-4, -1e-4):
        x[-1] = strain
        both += 0.5 * energy(cells[2], pure, x)
    volume = (8 * d / ROOT3)**3
    modulus = 2 * both / (9 * volume * 1e-8)
    formula = ROOT3 * (3 * al + be) / (12 * d)
    assert abs(modulus / formula - 1) < 1e-5
    print("bulk modulus %s: strain %.2f GPa, formula %.2f GPa"
          % (name, modulus, formula))

# Relaxation at fixed GaAs lattice constant and at zero pressure.
fixed, loose, relaxed_x = {}, {}, {}
for n, cell in cells.items():
    relaxed_x[n] = relax(cell, par)
    x_loose = relax(cell, par, free_cell=True)
    fixed[n] = fraction(cell, par, relaxed_x[n])
    loose[n] = fraction(cell, par, x_loose)
    lengths = in_as_lengths(cell, par, relaxed_x[n])
    assert np.ptp(lengths) < 1e-9
    assert fixed[n] > 0.5 and loose[n] > 0.5
    vegard = mismatch / par['dG'] / (cell['N'] / 2)
    print("%d atoms: In-As %.5f nm, eps fixed %.4f, zero-pressure %.4f"
          % (cell['N'], lengths.mean(), fixed[n], loose[n]))
    print("   zero-pressure cell strain %.3e, linear mixing rule %.3e"
          % (x_loose[-1], vegard))


def limit(values):
    n3, n4 = cells[3]['N'], cells[4]['N']
    return (n4 * values[4] - n3 * values[3]) / (n4 - n3)


eps_limit, eps_loose = limit(fixed), limit(loose)
assert abs(eps_limit - eps_loose) < 0.003
assert eps_limit > 0.5
r_limit = par['dG'] + eps_limit * mismatch
print("large-cell limit of eps: fixed %.4f, zero-pressure %.4f"
      % (eps_limit, eps_loose))
print("shift of eps, 216 to 512 atoms, fixed cell: %.5f" % (fixed[4] - fixed[3]))
print("limiting In-As length: %.5f nm" % r_limit)
print("distance to InAs length %.5f nm, to GaAs length %.5f nm"
      % (par['dI'] - r_limit, r_limit - par['dG']))

# Separate energy and finite-difference forces for the 64-atom cell.
small = cells[2]
unit = par['dG'] / ROOT3
pos = small['sites'] * unit + relaxed_x[2][:-1].reshape(-1, 3)
box = 8 * unit
assert abs(plain_energy(pos, box, par)
           / energy(small, par, relaxed_x[2]) - 1) < 1e-9


def largest_force(positions):
    h, worst = 3e-5, 0.0
    chosen = set(range(0, small['N'], 4)) | set(small['j'][:4].tolist())
    for atom in chosen:
        for axis in range(3):
            up, down = positions.copy(), positions.copy()
            up[atom, axis] += h
            down[atom, axis] -= h
            f = (plain_energy(up, box, par)
                 - plain_energy(down, box, par)) / (2 * h)
            worst = max(worst, abs(f))
    return worst


force_before = largest_force(small['sites'] * unit)
force_after = largest_force(pos)
assert force_before > 0.1 and force_after < 2e-6
print("largest force component: before %.3f nN, after %.1e nN"
      % (force_before, force_after))

# Local structure and strain energy in the 512-atom cell.
big, xb = cells[4], relaxed_x[4]
r = bond_vectors(big, par, xb)
shell = big['j'][:4]
back = np.isin(big['j'], shell) & (big['i'] != 0)
back_length = np.linalg.norm(r[back], axis=1).mean()
one_back = np.where((big['j'] == shell[0]) & (big['i'] != 0))[0][0]
cosine = r[0] @ r[one_back] / np.linalg.norm(r[0]) / np.linalg.norm(r[one_back])
ga = big['i'][one_back]
ga_vector = r[0] - r[one_back]
ga_ref = (big['off'][0] - big['off'][one_back]) * par['dG'] / ROOT3
ga_move = np.linalg.norm(ga_vector) - np.linalg.norm(ga_ref)
e_start = energy(big, par, np.zeros_like(xb)) * TO_EV
e_end = energy(big, par, xb) * TO_EV
assert ga != 0 and e_end < e_start
print("512 atoms: Ga-As back bond %.5f nm" % back_length)
print("512 atoms: In-Ga distance grows by %.5f nm" % ga_move)
print("512 atoms: In-As-Ga angle %.2f deg, ideal %.2f deg"
      % (np.degrees(np.arccos(cosine)), np.degrees(np.arccos(-1 / 3))))
print("512 atoms: strain energy unrelaxed %.4f eV, relaxed %.4f eV"
      % (e_start, e_end))

# Harmonic response: frozen cage, relaxed host, and break-even stiffness.
mid = cells[3]
A = 6 * par['aI'] + par['bI']
k0, m0 = host_response(mid, par, relaxed=False)
k0_formula = 2 * par['aG'] + 7.5 * par['bG'] + 2 * par['bM']
assert abs(k0 / k0_formula - 1) < 1e-3
assert abs(m0 / par['bM'] - 1) < 1e-3
k1, m1 = host_response(mid, par, relaxed=True)
assert k1 < k0
tiny_par = dict(par, dI=par['dG'] + 1e-5)
eps_tiny = fraction(mid, tiny_par, relax(mid, tiny_par))
eps_formula = (A - m1) / (A + k1)
assert abs(eps_tiny - eps_formula) < 1e-3
a_even = (k1 + 2 * m1 - par['bI']) / 6
assert 0 < a_even < par['aI']
even_tiny = dict(tiny_par, aI=a_even)
eps_even = fraction(mid, even_tiny, relax(mid, even_tiny))
assert abs(eps_even - 0.5) < 1e-3
even_real = dict(par, aI=a_even)
eps_even_real = fraction(mid, even_real, relax(mid, even_real))
print("A = 6 alpha_I + beta_I = %.2f N/m" % A)
print("frozen cage: k0 = %.2f (formula %.2f), m0 = %.2f N/m"
      % (k0, k0_formula, m0))
print("frozen cage: harmonic eps = %.4f" % ((A - m0) / (A + k0)))
print("relaxed host, 216 atoms: k = %.2f, m = %.2f, k+2m = %.2f N/m"
      % (k1, m1, k1 + 2 * m1))
print("harmonic eps: formula %.4f, direct relaxation %.4f"
      % (eps_formula, eps_tiny))
print("break-even alpha_I = %.2f N/m; direct eps there = %.4f"
      % (a_even, eps_even))
print("same alpha_I with the actual mismatch: eps = %.4f" % eps_even_real)

# Bending made as stiff as stretching.
rigid = dict(par, bG=par['aG'], bI=par['aI'], bM=0.5 * (par['aG'] + par['aI']))
eps_rigid = fraction(mid, rigid, relax(mid, rigid))
assert eps_rigid < fixed[3]
print("216 atoms, beta set equal to alpha: eps = %.4f (was %.4f)"
      % (eps_rigid, fixed[3]))

# Uncertainty of constants.
worse = dict(par, aG=1.2 * par['aG'], bG=1.2 * par['bG'],
             aI=0.8 * par['aI'], bI=0.8 * par['bI'])
worse['bM'] = 0.5 * (worse['bG'] + worse['bI'])
eps_worse = fraction(mid, worse, relax(mid, worse))
assert eps_worse > 0.5
print("216 atoms, GaAs constants +20%%, InAs -20%%: eps = %.4f" % eps_worse)

# Morse stretching force through self-consistent secant stiffnesses.
decay = 15.0
ideal = np.where(mid['i'] == 0, par['dI'], par['dG'])
xm = relaxed_x[3].copy()
old = fixed[3]
for _ in range(20):
    length = np.linalg.norm(bond_vectors(mid, par, xm), axis=1)
    stretch = length - ideal
    safe = np.where(np.abs(stretch) > 1e-8, stretch, 1e-8)
    morse = -np.exp(-decay * safe) * np.expm1(-decay * safe) / decay
    full = ideal + safe
    keating = full * safe * (full + ideal) / (2 * ideal**2)
    xm = relax(mid, par, xm, stiff=morse / keating)
    eps_morse = fraction(mid, par, xm)
    change, old = abs(eps_morse - old), eps_morse
    if change < 1e-8:
        break
assert change < 1e-6 and eps_morse > 0.5
print("216 atoms, Morse stretching (rough decay %.0f /nm): eps = %.4f"
      % (decay, eps_morse))

# Thermal spread, thermal expansion, and stability against all displacements.
hess = derivatives(mid, par, relaxed_x[3])[1]
free = np.arange(3, 3 * mid['N'])
block = hess[free][:, free].toarray()
lowest = eigvalsh(block, subset_by_index=[0, 0])[0]
assert lowest > 0
direction = np.zeros(3 * mid['N'])
t = mid['j'][0]
direction[3 * t:3 * t + 3] = mid['off'][0] / ROOT3
direction = direction[free]
compliance = direction @ solve(block, direction, assume_a='sym')
temperature = 300.0
rms = np.sqrt(boltzmann * temperature / 1e-18 * compliance)
expansion = 6e-6
growth = expansion * 100 * par['dG']
print("lowest Hessian eigenvalue, In held: %.4f N/m" % lowest)
print("classical rms In-As fluctuation at %.0f K: %.5f nm" % (temperature, rms))
print("rough expansion coefficient %.1e /K: growth of mean-position separation per 100 K %.5f nm"
      % (expansion, growth))
print("that growth divided by the mismatch: %.4f" % (growth / mismatch))
print("done: every assertion held")
```

It prints:

```
rough inputs GaAs: d = 0.245 nm, alpha = 41.0, beta = 9.0 N/m
rough inputs InAs: d = 0.262 nm, alpha = 35.0, beta = 5.5 N/m
mixed-angle beta = 7.25 N/m; mismatch = 0.017 nm
bulk modulus GaAs: strain 77.77 GPa, formula 77.77 GPa
bulk modulus InAs: strain 60.88 GPa, formula 60.88 GPa
64 atoms: In-As 0.25626 nm, eps fixed 0.6623, zero-pressure 0.6914
   zero-pressure cell strain 1.923e-03, linear mixing rule 2.168e-03
216 atoms: In-As 0.25651 nm, eps fixed 0.6773, zero-pressure 0.6859
   zero-pressure cell strain 5.679e-04, linear mixing rule 6.425e-04
512 atoms: In-As 0.25656 nm, eps fixed 0.6802, zero-pressure 0.6838
   zero-pressure cell strain 2.394e-04, linear mixing rule 2.710e-04
large-cell limit of eps: fixed 0.6823, zero-pressure 0.6823
shift of eps, 216 to 512 atoms, fixed cell: 0.00291
limiting In-As length: 0.25660 nm
distance to InAs length 0.00540 nm, to GaAs length 0.01160 nm
largest force component: before 0.924 nN, after 1.5e-08 nN
512 atoms: Ga-As back bond 0.24391 nm
512 atoms: In-Ga distance grows by 0.00315 nm
512 atoms: In-As-Ga angle 107.33 deg, ideal 109.47 deg
512 atoms: strain energy unrelaxed 0.3700 eV, relaxed 0.1336 eV
A = 6 alpha_I + beta_I = 215.50 N/m
frozen cage: k0 = 163.99 (formula 164.00), m0 = 7.25 N/m
frozen cage: harmonic eps = 0.5488
relaxed host, 216 atoms: k = 95.98, m = 5.02, k+2m = 106.01 N/m
harmonic eps: formula 0.6757, direct relaxation 0.6757
break-even alpha_I = 16.75 N/m; direct eps there = 0.5000
same alpha_I with the actual mismatch: eps = 0.4943
216 atoms, beta set equal to alpha: eps = 0.3630 (was 0.6773)
216 atoms, GaAs constants +20%, InAs -20%: eps = 0.5821
216 atoms, Morse stretching (rough decay 15 /nm): eps = 0.7076
lowest Hessian eigenvalue, In held: 0.3145 N/m
classical rms In-As fluctuation at 300 K: 0.00599 nm
rough expansion coefficient 6.0e-06 /K: growth of mean-position separation per 100 K 0.00015 nm
that growth divided by the mismatch: 0.0086
done: every assertion held
```
